# Blanc's Law for a Trace Radical from the Stefan-Maxwell Equations: test program

```python
"""
Blanc's law for a trace radical (species 1) in a stationary gas mixture:
    N_1 = -c D_1m grad(x_1),   1/D_1m = sum_j b_j / D_1j
c: total number density, x_i: mole fractions, N_i: laboratory-frame fluxes,
b_j: background fractions (sum 1), D_ij: binary diffusivities.
The law is tested against the complete Stefan-Maxwell equations
    grad(x_i) = sum_j (x_i N_j - x_j N_i) / (c D_ij)
and its kinetic limits are found from rigid-sphere collision integrals.
Example: F atoms in He/CF4/O2 above a silicon wafer. SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import roots_genlaguerre, eval_genlaguerre

kB = const.k


# ---------- Stefan-Maxwell tools ----------
def resistances(D):
    """Matrix 1/D_ij with a zero diagonal."""
    R = 1.0 / D
    np.fill_diagonal(R, 0.0)
    return R


def fluxes_from_gradients(x, D, grad, c):
    """Invert the full system for all fluxes, in the frame sum(N) = 0."""
    R = resistances(D)
    B = np.diag(R @ x) - x[:, None] * R
    rhs = -c * grad
    B[-1, :] = 1.0
    rhs[-1] = 0.0
    return np.linalg.solve(B, rhs)


def profile_matrix(N, D, c):
    """Matrix A in dx/dz = A x for constant fluxes N."""
    R = resistances(D)
    return (np.diag(R @ N) - N[:, None] * R) / c


def blanc(b, D1):
    return 1.0 / np.sum(b / D1)


# ---------- Rigid-sphere kinetic theory of a trace particle ----------
def rigid_sphere_D(m1, m2, d, n, T):
    mu = m1 * m2 / (m1 + m2)
    return 3 / (8 * n * d**2) * np.sqrt(kB * T / (2 * np.pi * mu))


def collision_matrix(m1, mj, d, T, terms, nodes):
    """Collision integrals per unit partner density (m^3/s) in the basis
    w L_p^(3/2)(w^2), w = scaled trace velocity; isotropic scattering.
    The azimuth between old and new relative velocity averages out."""
    a1, aj = m1 / (m1 + mj), mj / (m1 + mj)
    mu = m1 * aj
    uG, wG = roots_genlaguerre(nodes, 0.5)
    ug, wg = roots_genlaguerre(nodes, 1.0)
    cs, wc = np.polynomial.legendre.leggauss(nodes)
    G2, g2, c1, c2 = [q.ravel() for q in
                      np.meshgrid(uG, ug, cs, cs, indexing="ij")]
    W = np.einsum("i,j,k,l->ijkl", wG, wg, wc / 2, wc / 2).ravel()
    W = W * 4 / np.pi
    cross = np.sqrt(a1 * aj * G2 * g2)
    before = a1 * G2 + aj * g2 + 2 * cross * c1
    after = a1 * G2 + aj * g2 + 2 * cross * c2
    dot = a1 * G2 + cross * (c1 + c2) + aj * g2 * c1 * c2
    P = np.array([eval_genlaguerre(p, 1.5, before) for p in range(terms)])
    Q = np.array([eval_genlaguerre(p, 1.5, after) for p in range(terms)])
    M = (P * (W * before)) @ P.T - (P * (W * dot)) @ Q.T
    return np.pi * d**2 * np.sqrt(2 * kB * T / mu) * M


def kinetic_D(M, m1, T):
    """Trace diffusivity from the collision-frequency matrix M (1/s)."""
    return 0.75 * (2 * kB * T / m1) * np.linalg.inv(M)[0, 0]


# ---------- Test: Blanc's law from full inversion, random mixtures ----------
rng = np.random.default_rng(4)
worst_blanc = 0.0
for _ in range(20):
    Dr = rng.uniform(0.2, 3.0, (6, 6))
    Dr = (Dr + Dr.T) / 2
    br = rng.dirichlet(np.ones(5))
    trace = 1e-7
    xr = np.concatenate(([trace], (1 - trace) * br))
    gr = np.concatenate(([-1.0], br))
    Nr = fluxes_from_gradients(xr, Dr, gr, 1.0)
    worst_blanc = max(worst_blanc, abs(Nr[0] / blanc(br, Dr[0, 1:]) - 1))
assert worst_blanc < 1e-5

# ---------- Example inputs (diameters are rough) ----------
names = ["F", "He", "CF4", "O2", "SiF4"]
mF, mHe, mC, mO, mSi = 18.998, 4.0026, 12.011, 15.999, 28.085
mass = np.array([mF, mHe, mC + 4 * mF, 2 * mO, mSi + 4 * mF])
mass = mass * const.atomic_mass
diam = np.array([0.30, 0.26, 0.47, 0.35, 0.49]) * 1e-9
b = np.array([0.60, 0.30, 0.10])
p_mTorr, T, L = 500.0, 400.0, 0.020
x_top, x_wafer = 0.020, 0.005
dx = x_top - x_wafer
x_mean = (x_top + x_wafer) / 2
c = p_mTorr * 1e-3 * const.torr / (kB * T)
pair_d = (diam[:, None] + diam[None, :]) / 2
D = rigid_sphere_D(mass[:, None], mass[None, :], pair_d, c, T)
D1 = D[0, 1:4]
Dm = blanc(b, D1)
N_blanc = c * Dm * dx / L

# ---------- Test: drag by two counter-diffusing background gases ----------
trace = 1e-7
x3 = np.array([trace, 0.65 * (1 - trace), 0.35 * (1 - trace)])
N3 = fluxes_from_gradients(x3, D[:3, :3], np.array([0.0, -1.0, 1.0]), c)
N_He = c * D[1, 2]
drag = trace * blanc(np.array([0.65, 0.35]), D[0, 1:3]) * N_He
drag *= 1 / D[0, 1] - 1 / D[0, 2]
assert abs(N3[0] / drag - 1) < 1e-5


# ---------- Full boundary-value problem at finite trace fraction ----------
def solve_gap(scale, sif4_per_F):
    """Flux over Blanc flux, with end fractions of F scaled by 'scale'."""
    x0 = np.concatenate(([scale * x_top], (1 - scale * x_top) * b, [0.0]))
    shape = np.array([1.0, 0.0, 0.0, 0.0, sif4_per_F])

    def end_state(r):
        A = profile_matrix(r * scale * N_blanc * shape, D, c)
        return expm(A * L) @ x0

    r = brentq(lambda q: end_state(q)[0] - scale * x_wafer, 0.5, 1.5,
               xtol=1e-13, rtol=1e-13)
    return r, x0, end_state(r)


r_stat, x_start, x_end = solve_gap(1.0, 0.0)
closed = x_start[1:4] * np.exp(r_stat * N_blanc * L / (c * D1))
assert np.allclose(x_end[1:4], closed, rtol=1e-10)
assert abs(x_end.sum() - 1) < 1e-10
spread = Dm**2 * np.sum(b / D1**2)
first_corr = x_top - 0.5 * dx * spread
r_small = solve_gap(0.01, 0.0)[0]
assert abs((r_small - 1) / (0.01 * first_corr) - 1) < 0.01

# Returning SiF4: the deviation must vanish in proportion to the F fraction
r_ret, _, x_ret = solve_gap(1.0, -0.25)
slope_a = (solve_gap(0.1, -0.25)[0] - 1) / 0.1
slope_b = (solve_gap(0.01, -0.25)[0] - 1) / 0.01
assert abs(slope_a - slope_b) < 0.1 * x_top
assert abs(slope_b) < 2 * x_top
assert x_ret.min() > 0

# ---------- Kinetic theory beyond the Stefan-Maxwell level ----------
terms = 5
mats = [collision_matrix(mass[0], mass[j], pair_d[0, j], T, terms, 12)
        for j in (1, 2, 3)]
D_one = np.array([kinetic_D(c * M[:1, :1], mass[0], T) for M in mats])
assert np.allclose(D_one, D1, rtol=1e-9)
D_full = np.array([kinetic_D(c * M, mass[0], T) for M in mats])
D_four = np.array([kinetic_D(c * M[:4, :4], mass[0], T) for M in mats])
assert np.all(D_full >= D_one)
assert np.max(np.abs(D_full / D_four - 1)) < 0.01
M_mix = c * sum(f * M for f, M in zip(b, mats))
D_mix_full = kinetic_D(M_mix, mass[0], T)
D_blanc_full = blanc(b, D_full)
assert D_mix_full <= D_blanc_full * (1 + 1e-12)

# Heavy fixed scatterers: D must approach (mean speed)(free path)/3
v_mean = np.sqrt(8 * kB * T / (np.pi * mass[0]))
d_test = 0.3e-9
M_heavy = c * collision_matrix(mass[0], 1e7 * mass[0], d_test, T, 8, 18)
D_heavy = v_mean / (3 * c * np.pi * d_test**2)
heavy_ratio = kinetic_D(M_heavy, mass[0], T) / D_heavy
assert 0.98 < heavy_ratio < 1.0001

# ---------- Sizes of neglected effects ----------
mu1 = mass[0] * mass[1:4] / (mass[0] + mass[1:4])
rate = np.sum(c * b * np.pi * pair_d[0, 1:4]**2
              * np.sqrt(8 * kB * T / (np.pi * mu1)))
free_path = v_mean / rate
wall = N_blanc / (c * x_wafer * v_mean / 4)
reaction_prob = wall / (1 + wall / 2)

x4 = np.concatenate(([x_mean], (1 - x_mean) * b))
g4 = np.concatenate(([-dx], b * dx)) / L
tilt = 0.05
g4_tilt = g4 + np.array([0.0, -tilt, tilt, 0.0]) / L
N_plain = fluxes_from_gradients(x4, D[:4, :4], g4, c)[0]
N_tilt = fluxes_from_gradients(x4, D[:4, :4], g4_tilt, c)[0]

sccm, wafer_diam = 200.0, 0.300
loschmidt = const.value("Loschmidt constant (273.15 K, 101.325 kPa)")
flow_speed = sccm * 1e-6 * loschmidt / 60 / (c * np.pi * wafer_diam**2 / 4)
flow_effect = flow_speed * x_mean * L / (Dm * dx)

T_wafer, soret = 330.0, 0.3
cool_effect = (np.sqrt(T) + np.sqrt(T_wafer)) / (2 * np.sqrt(T)) - 1
soret_effect = soret * x_mean * np.log(T / T_wafer) / dx

a_si = const.value("lattice parameter of silicon")
etch = N_blanc / 4 / (8 / a_si**3) * 1e9 * 60

# ---------- Output ----------
print(f"pressure {p_mTorr:.0f} mTorr, temperature {T:.0f} K")
print(f"gap {L*1e3:.0f} mm, F fraction {x_top:.3f} to {x_wafer:.3f}")
print(f"gas number density {c*1e-6:.4e} cm^-3")
for i, name in enumerate(names):
    print(f"{name}: mass {mass[i]/const.atomic_mass:.3f} u, "
          f"rough diameter {diam[i]*1e9:.2f} nm")
for j in range(3):
    print(f"F-{names[j+1]}: fraction {b[j]:.2f}, D {D1[j]*1e4:.1f} cm^2/s, "
          f"b/D {b[j]/D1[j]*1e-4:.4e} s/cm^2, "
          f"share {100*b[j]*Dm/D1[j]:.1f} %")
print(f"sum of b/D {1e-4/Dm:.4e} s/cm^2")
print(f"Blanc diffusivity {Dm*1e4:.1f} cm^2/s = {Dm:.5f} m^2/s")
print(f"arithmetic mean of D {np.sum(b*D1)*1e4:.1f} cm^2/s")
print(f"arithmetic mean over Blanc value {np.sum(b*D1)/Dm:.3f}")
print(f"F flux by Blanc's law {N_blanc*1e-4:.4e} cm^-2 s^-1")
print(f"silicon etch rate, all F leaving as SiF4 {etch:.1f} nm/min")
print(f"largest error of Blanc's law, random mixtures {worst_blanc:.1e}")
print(f"Dm^2 sum(b/D^2) {spread:.4f}")
print(f"finite F fraction, full solution {100*(r_stat-1):+.3f} %")
print(f"finite F fraction, first correction {100*first_corr:+.3f} %")
print(f"finite F fraction with SiF4 return {100*(r_ret-1):+.3f} %")
print(f"SiF4 mole fraction at wafer {x_ret[4]:.5f}")
print(f"He-CF4 diffusivity {D[1,2]*1e4:.1f} cm^2/s")
print(f"He falls and CF4 rises by {tilt:.2f} over gap, zero total flux: "
      f"flux change {100*(N_tilt/N_plain-1):+.2f} %")
print(f"gas flow {sccm:.0f} sccm over {wafer_diam*1e3:.0f} mm wafer: "
      f"speed {flow_speed*100:.2f} cm/s")
print(f"flux change by that flow, upper size {100*flow_effect:.2f} %")
print(f"wafer at {T_wafer:.0f} K, rigid spheres: flux change {100*cool_effect:+.2f} %")
print(f"thermal diffusion, assumed factor {soret:.1f}: "
      f"size {100*soret_effect:.2f} %")
for j in range(3):
    print(f"F-{names[j+1]} D, {terms} terms over 1 term "
          f"{D_full[j]/D_one[j]:.5f}")
print(f"mixture D with {terms} terms {D_mix_full*1e4:.1f} cm^2/s")
print(f"change from Blanc value above {100*(D_mix_full/Dm-1):+.2f} %")
print(f"mixture D against Blanc of {terms}-term binaries "
      f"{100*(D_mix_full/D_blanc_full-1):+.3f} %")
print(f"heavy-scatterer limit, 8 terms over exact {heavy_ratio:.5f}")
print(f"F mean speed {v_mean:.1f} m/s")
print(f"F mean free path {free_path*1e3:.3f} mm, over gap {free_path/L:.4f}")
print(f"implied reaction probability at wafer {reaction_prob:.4f}")
print(f"diffusion time L^2/(2D) {L**2/(2*Dm)*1e3:.2f} ms")
print(f"gas-phase loss already matters well below D/L^2 = {Dm/L**2:.0f} s^-1")
print("finished without a failed check")
```

Running it gives:

```
pressure 500 mTorr, temperature 400 K
gap 20 mm, F fraction 0.020 to 0.005
gas number density 1.2071e+16 cm^-3
F: mass 18.998 u, rough diameter 0.30 nm
He: mass 4.003 u, rough diameter 0.26 nm
CF4: mass 88.003 u, rough diameter 0.47 nm
O2: mass 31.998 u, rough diameter 0.35 nm
SiF4: mass 104.077 u, rough diameter 0.49 nm
F-He: fraction 0.60, D 1585.6 cm^2/s, b/D 3.7841e-04 s/cm^2, share 28.7 %
F-CF4: fraction 0.30, D 385.8 cm^2/s, b/D 7.7767e-04 s/cm^2, share 59.0 %
F-O2: fraction 0.10, D 619.8 cm^2/s, b/D 1.6134e-04 s/cm^2, share 12.2 %
sum of b/D 1.3174e-03 s/cm^2
Blanc diffusivity 759.1 cm^2/s = 0.07591 m^2/s
arithmetic mean of D 1129.1 cm^2/s
arithmetic mean over Blanc value 1.487
F flux by Blanc's law 6.8717e+16 cm^-2 s^-1
silicon etch rate, all F leaving as SiF4 206.4 nm/min
largest error of Blanc's law, random mixtures 5.7e-08
Dm^2 sum(b/D^2) 1.4490
finite F fraction, full solution +0.924 %
finite F fraction, first correction +0.913 %
finite F fraction with SiF4 return -0.001 %
SiF4 mole fraction at wafer 0.00929
He-CF4 diffusivity 867.1 cm^2/s
He falls and CF4 rises by 0.05 over gap, zero total flux: flux change -6.94 %
gas flow 200 sccm over 300 mm wafer: speed 10.50 cm/s
flux change by that flow, upper size 2.30 %
wafer at 330 K, rigid spheres: flux change -4.59 %
thermal diffusion, assumed factor 0.3: size 4.81 %
F-He D, 5 terms over 1 term 1.00132
F-CF4 D, 5 terms over 1 term 1.07625
F-O2 D, 5 terms over 1 term 1.03602
mixture D with 5 terms 780.3 cm^2/s
change from Blanc value above +2.79 %
mixture D against Blanc of 5-term binaries -1.982 %
heavy-scatterer limit, 8 terms over exact 0.99618
F mean speed 667.7 m/s
F mean free path 0.151 mm, over gap 0.0075
implied reaction probability at wafer 0.0660
diffusion time L^2/(2D) 2.63 ms
gas-phase loss already matters well below D/L^2 = 190 s^-1
finished without a failed check
```
